# Are Silicon 2p Suboxide Shifts Additive? A Cluster Calculation: a program that tests the result

```python
"""Additivity of silicon 2p shifts in Si(SiH3)4-n(OH)n, n = 0..4.

Result under test: the shift D(T) = e2p(no OH) - e2p(OH on site set T)
is a sum of one-site, pair, triple and quadruple terms J1..J4. It is
additive only when J2 = J3 = J4 = 0. e2p is the mean restricted
Hartree-Fock energy of the three central-atom 2p orbitals. The shift is
also compared with first-order theory (fixed 2p orbital) and with
energies of a self-consistent, spin-restricted hole spread evenly over
the three 2p orbitals. Lengths in nm, energies in eV.
"""
from itertools import product
from math import comb
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from pyscf import gto, scf, lib

lib.num_threads(1)
EV = const.physical_constants["Hartree energy in eV"][0]
SI_SI, SI_O, SI_H, O_H = 0.235, 0.163, 0.148, 0.096
SI_O_H_DEG = 118.0
SITES = np.array([[1, 1, 1], [-1, 1, -1], [-1, -1, 1], [1, -1, -1]]) / np.sqrt(3)
CHARGE = {"Si": 14, "Si1": 14, "O": 8, "H": 1}
MAIN_BASIS = {"Si": "6-31g*", "Si1": "6-31g", "O": "6-31g*", "H": "6-31g"}
OTHER_BASIS = {"Si": "def2-svp", "Si1": "def2-svp", "O": "def2-svp", "H": "6-31g"}


def geometry(pattern, anti_offset=1):
    """Atoms in nm; pattern[i] = 1 puts OH on site i, 0 puts SiH3."""
    atoms = [("Si", np.zeros(3))]

    def away_from(i, j):
        side = SITES[j] - (SITES[j] @ SITES[i]) * SITES[i]
        return -side / np.linalg.norm(side)

    for i, has_oh in enumerate(pattern):
        u = SITES[i]
        if has_oh:
            angle = np.radians(SI_O_H_DEG)
            oxygen = SI_O * u
            side = away_from(i, (i + anti_offset) % 4)
            atoms.append(("O", oxygen))
            atoms.append(("H", oxygen + O_H * (-np.cos(angle) * u + np.sin(angle) * side)))
        else:
            silicon = SI_SI * u
            atoms.append(("Si1", silicon))
            for j in range(4):
                if j != i:
                    direction = u / 3 + np.sqrt(8) / 3 * away_from(i, j)
                    atoms.append(("H", silicon + SI_H * direction))
    return atoms


def fingerprint(pattern):
    """Charge-weighted distance sums, equal for symmetry-related clusters."""
    atoms = geometry(pattern)
    z = np.array([CHARGE[a] for a, _ in atoms])
    xyz = np.array([r for _, r in atoms])
    a, b = np.triu_indices(len(z), 1)
    dist = np.linalg.norm(xyz[a] - xyz[b], axis=1)
    return (round(float(np.sum(z[a] * z[b] / dist)), 5),
            round(float(np.sum(z[a] * z[b] * dist)), 5))


def solve(pattern, basis=MAIN_BASIS, anti_offset=1):
    """Neutral cluster and indices of its three central 2p orbitals."""
    atoms = [[a, tuple(10 * r)] for a, r in geometry(pattern, anti_offset)]
    mol = gto.M(atom=atoms, basis=basis, unit="Angstrom", verbose=0)
    mf = scf.RHF(mol).density_fit(auxbasis="def2-universal-jkfit")
    mf.conv_tol = 1e-8
    mf.kernel()
    assert mf.converged
    n_centre = mol.aoslice_by_atom()[0, 3]
    weight = (mf.mo_coeff * (mf.get_ovlp() @ mf.mo_coeff))[:n_centre].sum(axis=0)
    window = np.where((mf.mo_energy > -5.5) & (mf.mo_energy < -3.0))[0]
    assert len(window) == 3 * (5 - sum(pattern))
    core = window[np.argsort(weight[window])[-3:]]
    assert weight[core].min() > 0.95
    return mol, mf, core, n_centre


def hole_energies(mol, mf, core):
    """Ionization energy, hole self-interaction and final 2p energy (eV)."""
    overlap = mf.get_ovlp()
    orbitals = mf.mo_coeff[:, core].copy()
    start, neutral_energy = mf.make_rdm1(), mf.e_tot
    hole = orbitals @ orbitals.T / 3
    coul, exch = mf.get_jk(mol, hole)
    self_energy = 0.5 * np.sum(hole * (coul - exch / 2))

    def core_set(coeff):
        return np.argsort(((orbitals.T @ overlap @ coeff) ** 2).sum(axis=0))[-3:]

    def occupations(mo_energy=None, mo_coeff=None):
        occ = np.zeros(len(mo_energy))
        occ[np.argsort(mo_energy)[:mol.nelectron // 2]] = 2
        occ[core_set(mo_coeff)] = 5 / 3
        return occ

    mf.get_occ = occupations
    mf.kernel(dm0=start)
    assert mf.converged
    assert abs(mf.mo_occ.sum() - (mol.nelectron - 1)) < 1e-9
    final_level = mf.mo_energy[core_set(mf.mo_coeff)].mean()
    return [EV * x for x in (mf.e_tot - neutral_energy, self_energy, final_level)]


# Sixteen substitution patterns reduce to six symmetry classes.
patterns = list(product((0, 1), repeat=4))
representatives = [(0, 0, 0, 0), (1, 0, 0, 0), (1, 1, 0, 0),
                   (1, 0, 1, 0), (1, 1, 1, 0), (1, 1, 1, 1)]
assert len({fingerprint(p) for p in patterns}) == 6
assert {fingerprint(p) for p in patterns} == {fingerprint(p) for p in representatives}

data = {}
fixed_2p = None
for pattern in representatives:
    mol, mf, core, n_centre = solve(pattern)
    levels = EV * mf.mo_energy[core]
    density, overlap = mf.make_rdm1(), mf.get_ovlp()
    if fixed_2p is None:
        fixed_2p = mf.mo_coeff[:n_centre, core].copy()
        norm = np.sum(fixed_2p * (overlap[:n_centre, :n_centre] @ fixed_2p), axis=0)
        fixed_2p /= np.sqrt(norm)
    coul, exch = mf.get_jk(mol, density)

    def fixed_mean(matrix):
        block = matrix[:n_centre, :n_centre]
        return EV * np.sum(fixed_2p * (block @ fixed_2p)) / 3

    row = {"level": levels.mean(), "spread": np.ptp(levels),
           "electrostatic": fixed_mean(mf.get_hcore() + coul),
           "exchange": fixed_mean(-exch / 2),
           "charge": 14 - np.sum((density * overlap)[:n_centre])}
    if sum(pattern) == 4:
        exact_fock = scf.RHF(mol).get_fock(dm=density)
        orbitals = mf.mo_coeff[:, core]
        exact_level = EV * np.sum(orbitals * (exact_fock @ orbitals)) / 3
        fitting_error = row["level"] - exact_level
        assert abs(fitting_error) < 0.05
    ionization, self_energy, final_level = hole_energies(mol, mf, core)
    row["relaxed"] = ionization - self_energy
    row["raw_ionization"] = ionization
    row["self_energy"] = self_energy
    row["trapezoid"] = -(row["level"] + final_level) / 2
    data[fingerprint(pattern)] = row


def value(pattern, key):
    return data[fingerprint(pattern)][key]


def average(key):
    return np.array([np.mean([value(p, key) for p in patterns if sum(p) == n])
                     for n in range(5)])


level = average("level")
shift = level[0] - level
electro = average("electrostatic")
electro = electro[0] - electro
exchange = average("exchange")
exchange = exchange[0] - exchange
relaxed = average("relaxed")
relaxed = relaxed - relaxed[0]
number = np.arange(5)
departure = shift - number * shift[4] / 4
relaxed_departure = relaxed - number * relaxed[4] / 4

# First-order theory and hole energies, checked for every class.
none = (0, 0, 0, 0)
first_order_error, trapezoid_error = 0.0, 0.0
for p in representatives:
    eigen_shift = value(none, "level") - value(p, "level")
    first_order = sum(value(none, k) - value(p, k) for k in ("electrostatic", "exchange"))
    first_order_error = max(first_order_error, abs(first_order - eigen_shift))
    hole_shift = value(p, "raw_ionization") - value(none, "raw_ionization")
    trap_shift = value(p, "trapezoid") - value(none, "trapezoid")
    trapezoid_error = max(trapezoid_error, abs(hole_shift - trap_shift))
self_variation = np.ptp([row["self_energy"] for row in data.values()])
assert first_order_error < 0.15
assert trapezoid_error < 0.15
assert self_variation < 0.10

# Interaction terms: explicit subset sums against finite differences.
pattern_shift = {p: value(none, "level") - value(p, "level") for p in patterns}


def subset_term(sites):
    inside = [t for t in patterns if all(a <= b for a, b in zip(t, sites))]
    return sum((-1) ** (sum(sites) - sum(t)) * pattern_shift[t] for t in inside)


terms = np.array([np.mean([subset_term(p) for p in patterns if sum(p) == k])
                  for k in range(5)])
differences = np.array([sum((-1) ** (k - j) * comb(k, j) * shift[j]
                            for j in range(k + 1)) for k in range(5)])
assert np.allclose(terms, differences, atol=1e-8)
assert abs(departure[2] - (-2 * terms[2] - 2 * terms[3] - terms[4] / 2)) < 1e-8
pair_only = np.array([n * terms[1] + comb(n, 2) * terms[2] for n in range(5)])

# Sensitivity to OH orientation and to the basis.
_, turned, turned_core, _ = solve((1, 1, 1, 1), anti_offset=2)
turn_effect = level[4] - EV * turned.mo_energy[turned_core].mean()
other = []
for p in [none, (1, 1, 0, 0), (1, 1, 1, 1)]:
    _, other_mf, other_core, _ = solve(p, OTHER_BASIS)
    other.append(EV * other_mf.mo_energy[other_core].mean())
other_shift = other[0] - np.array(other)
adjacent = pattern_shift[(1, 1, 0, 0)]
opposite = pattern_shift[(1, 0, 1, 0)]

# Dielectric polarization outside a spherical cavity.
radius, eps_si, eps_oxide = 0.30, 11.7, 2.1
coulomb = const.e / (8 * np.pi * const.epsilon_0 * 1e-9)


def polarization(eps):
    return coulomb * (1 - 1 / eps) / radius


for eps in (eps_si, eps_oxide):
    def field_energy_difference(r_nm):
        r = r_nm * 1e-9
        field = const.e / (4 * np.pi * const.epsilon_0 * r * r)
        vacuum = const.epsilon_0 * field ** 2 / 2
        medium = eps * const.epsilon_0 * (field / eps) ** 2 / 2
        return 4 * np.pi * r * r * (vacuum - medium) * 1e-9 / const.e
    integral = quad(field_energy_difference, radius, np.inf)[0]
    assert abs(integral - polarization(eps)) < 1e-6
outside_shift = polarization(eps_si) - polarization(eps_oxide)

print(f"Bonds Si-Si, Si-O, Si-H, O-H: {SI_SI}, {SI_O}, {SI_H}, {O_H} nm")
print(f"Si-O-H angle: {SI_O_H_DEG:.0f} degrees")
print("n | mean 2p energy | shift | departure from line (eV)")
for n in range(5):
    print(f"{n} | {level[n]:.3f} | {shift[n]:.3f} | {departure[n]:+.3f}")
print("n | increment from n-1 (eV)")
for n in range(1, 5):
    print(f"{n} | {shift[n] - shift[n - 1]:.3f}")
print("n | electrostatic part | exchange part of shift (eV)")
for n in range(1, 5):
    print(f"{n} | {electro[n]:+.3f} | {exchange[n]:+.3f}")
print("n | central Mulliken charge (e) | 2p level spread (eV)")
for n, (q, s) in enumerate(zip(average("charge"), average("spread"))):
    print(f"{n} | {q:+.3f} | {s:.3f}")
print("n | relaxed shift | departure from its line (eV)")
for n in range(1, 5):
    print(f"{n} | {relaxed[n]:.3f} | {relaxed_departure[n]:+.3f}")
print("Terms J1, J2, J3, J4: " + ", ".join(f"{x:+.3f}" for x in terms[1:]) + " eV")
print(f"One-site forecast of n=4 shift: {4 * terms[1]:.3f} eV")
print(f"Pair forecast of n=3, n=4 shifts: {pair_only[3]:.3f}, {pair_only[4]:.3f} eV")
largest = 100 * np.max(np.abs(departure)) / abs(shift[4])
largest_relaxed = 100 * np.max(np.abs(relaxed_departure)) / abs(relaxed[4])
print(f"Largest departure / n=4 shift: {largest:.1f} %")
print(f"Same ratio, relaxed shifts: {largest_relaxed:.1f} %")
print(f"n=2 shift, sites adjacent / opposite in cyclic order of OH orientation: {adjacent:.3f} / {opposite:.3f} eV")
print(f"Largest first-order error: {first_order_error:.4f} eV")
print(f"Largest trapezoid error in hole shift: {trapezoid_error:.4f} eV")
print(f"Variation of hole self-interaction: {self_variation:.4f} eV")
print(f"Density-fitting error of n=4 level at fixed density: {fitting_error:+.5f} eV")
print(f"Change of n=4 shift on turning OH: {turn_effect:+.3f} eV")
print(f"Second basis (def2-SVP, H 6-31G), n=4 shift: {other_shift[2]:.3f} eV")
print(f"n=2 departure, cyclically adjacent sites, main basis: {adjacent - shift[4] / 2:+.3f} eV")
print(f"n=2 departure, cyclically adjacent sites, second basis: {other_shift[1] - other_shift[2] / 2:+.3f} eV")
print(f"Cavity radius: {radius:.2f} nm; rough eps Si, oxide: {eps_si}, {eps_oxide}")
print(f"Polarization energy in Si: {polarization(eps_si):.2f} eV")
print(f"Polarization energy in oxide: {polarization(eps_oxide):.2f} eV")
print(f"Extra oxide shift from surroundings, if both cavities have this radius: {outside_shift:+.2f} eV")
print("PASS")
```

Output:

```
Bonds Si-Si, Si-O, Si-H, O-H: 0.235, 0.163, 0.148, 0.096 nm
Si-O-H angle: 118 degrees
n | mean 2p energy | shift | departure from line (eV)
0 | -114.929 | 0.000 | +0.000
1 | -115.614 | 0.686 | +0.213
2 | -116.123 | 1.194 | +0.248
3 | -116.486 | 1.557 | +0.138
4 | -116.821 | 1.892 | +0.000
n | increment from n-1 (eV)
1 | 0.686
2 | 0.508
3 | 0.363
4 | 0.335
n | electrostatic part | exchange part of shift (eV)
1 | +0.703 | -0.019
2 | +1.227 | -0.035
3 | +1.600 | -0.046
4 | +1.942 | -0.054
n | central Mulliken charge (e) | 2p level spread (eV)
0 | -0.568 | 0.000
1 | +0.315 | 0.029
2 | +0.911 | 0.042
3 | +1.320 | 0.045
4 | +1.599 | 0.021
n | relaxed shift | departure from its line (eV)
1 | 1.161 | +0.122
2 | 2.155 | +0.078
3 | 3.111 | -0.004
4 | 4.153 | +0.000
Terms J1, J2, J3, J4: +0.686, -0.177, +0.032, +0.086 eV
One-site forecast of n=4 shift: 2.742 eV
Pair forecast of n=3, n=4 shifts: 1.525, 1.679 eV
Largest departure / n=4 shift: 13.1 %
Same ratio, relaxed shifts: 2.9 %
n=2 shift, sites adjacent / opposite in cyclic order of OH orientation: 1.225 / 1.131 eV
Largest first-order error: 0.0037 eV
Largest trapezoid error in hole shift: 0.0265 eV
Variation of hole self-interaction: 0.0460 eV
Density-fitting error of n=4 level at fixed density: +0.00013 eV
Change of n=4 shift on turning OH: +0.063 eV
Second basis (def2-SVP, H 6-31G), n=4 shift: 2.112 eV
n=2 departure, cyclically adjacent sites, main basis: +0.279 eV
n=2 departure, cyclically adjacent sites, second basis: +0.241 eV
Cavity radius: 0.30 nm; rough eps Si, oxide: 11.7, 2.1
Polarization energy in Si: 2.19 eV
Polarization energy in oxide: 1.26 eV
Extra oxide shift from surroundings, if both cavities have this radius: +0.94 eV
PASS
```
